Why removing oxygen vacancies does not by itself make ZnO p-type

A zinc oxide film comes out of the growth chamber n-type. Oxygen vacancies are donors, so the film is grown or annealed in more oxygen until they are gone. If the vacancies were all that kept the film from being p-type, holes should now carry the current. Whether they do can be settled by counting charge.

**The film without its vacancies**

Take a uniform, electrically neutral film in the dark at thermal equilibrium at 300 K, where kT = 0.02585 eV. Its parameters are round values in the rough regime of ZnO: a gap of 3.4 eV, an electron mass of 0.25 and a hole mass of 0.8 free-electron masses, and a relative permittivity of 8.5. Energies are measured upward from the valence-band edge. For a band of mass m the effective density of states is

N = 2 [m kT/(2πħ²)]^(3/2),

which gives N_c = 3.14×10¹⁸ cm⁻³ for the conduction band and N_v = 1.80×10¹⁹ cm⁻³ for the valence band. When the Fermi level E_F lies several kT inside the gap E_g, the electron and hole densities are

n = N_c exp[−(E_g − E_F)/kT],  p = N_v exp(−E_F/kT).

In their product E_F cancels:

np = N_c N_v exp(−E_g/kT) = n_i²,  n_i = 2.1×10⁻¹⁰ cm⁻³.

The film holds 5×10¹⁷ cm⁻³ oxygen vacancies and 10¹⁷ cm⁻³ other donors, such as hydrogen or aluminium, with a level 0.05 eV below the conduction band. The vacancy is a deep donor. Relative to its neutral state, the singly positive state costs E_F − 1.8 eV, and the doubly positive state costs

(E_F − 1.8 eV) + (E_F − 2.6 eV) = 2(E_F − 2.2 eV).

Solving the neutrality condition by bisection, with Fermi–Dirac integrals for both bands, gives E_F = 3.304 eV and n = 7.5×10¹⁶ cm⁻³. At this Fermi level the doubly positive vacancy costs 2 × 1.104 = 2.208 eV, or 85 kT, and the singly positive one costs 1.504 eV, or 58 kT. The vacancies are therefore neutral and supply practically no electrons.

Now remove all of them and leave everything else fixed. To the digits given, n does not change, and

p = n_i²/n ≈ (2.07×10⁻¹⁰)²/(7.5×10¹⁶) ≈ 6×10⁻³⁷ cm⁻³.

This film has no vacancies and no usable holes. Removing the other donors as well leaves p = n = n_i = 2.1×10⁻¹⁰ cm⁻³, an insulator. Taking donors away removes sources of electrons, but it creates no source of holes.

**Adding acceptors**

Call a film usable if p reaches p* = 10¹⁶ cm⁻³. With a chosen hole mobility μ = 5 cm²/Vs, this corresponds to a resistivity 1/(qp*μ) of 125 Ω cm, where q is the elementary charge. Five films with the same 300 K parameters show what else matters. Each has 5×10¹⁷ cm⁻³ acceptors at 0.15 eV and 10¹⁷ cm⁻³ other donors, except where stated.

*Vacancies kept.* The acceptors hold 5×10¹⁷ cm⁻³ negative charges, and the other donors balance 10¹⁷ of them. The remaining 4×10¹⁷ are balanced by 2×10¹⁷ doubly positive vacancies, leaving 3×10¹⁷ neutral. The ratio of the two vacancy populations fixes the Fermi level:

exp[−2(E_F − 2.2 eV)/kT] = 2/3,

E_F = 2.2 eV + (kT/2) ln 1.5 = 2.205 eV.

The hole density is 1.6×10⁻¹⁸ cm⁻³. Here the vacancies do prevent p-type conduction.

*Vacancies removed.* Now p = 3.6×10¹⁶ cm⁻³, and the film is usable, with a resistivity of 34.5 Ω cm.

*Vacancies removed, but only 5×10¹⁶ cm⁻³ acceptors dissolved.* The other donors outnumber the acceptors, and the film is n-type with n = 3.6×10¹⁶ cm⁻³.

*Vacancies removed, but the acceptor level at 1.3 eV.* Now p = 2.6×10⁻³ cm⁻³ and n = 1.7×10⁻¹⁷ cm⁻³. The film is p-type in the sense that p > n, but it is an insulator.

*Vacancies removed, but 4×10¹⁷ cm⁻³ other donors.* Now p = 3.3×10¹⁵ cm⁻³. The film is p-type but misses the chosen limit by a factor of three.

**The general statement**

Let C be the density of positive charge on all donors when the hole density is p*. An ordinary ionized donor counts once and a doubly ionized vacancy twice. Let N_A be the density of electrically active acceptors with a single level E_A, and let g be the degeneracy of their neutral state relative to the ionized one. Define

K = (N_v/g) exp(−E_A/kT).

For fixed defect densities, a neutral bulk at equilibrium and E_F several kT above the valence edge at p*, two statements hold.

(i) Without acceptors, p ≤ n_i for every set of donors.

(ii) The hole density reaches a chosen p* far above n_i if and only if

N_A ≥ (C + p*)(1 + p*/K).

Native acceptors, such as zinc vacancies, belong in the acceptor count. If they have several levels, their negative charge at p* must be summed over those levels.

**Proof**

Let Q_D and Q_A be the positive donor charge and the negative acceptor charge per volume, in units of q. Neutrality reads

p + Q_D = n + Q_A.

With Q_A = 0 this gives n − p = Q_D ≥ 0. As E_F rises, n increases and p decreases, and they are equal, with value n_i, at the intrinsic Fermi level. Since n ≥ p, E_F lies at or above that level, so p ≤ n_i. This proves (i).

For (ii), the net charge must be shown to fall as E_F rises. A centre with charge z has given z electrons to a reservoir at energy E_F, so its statistical weight is

w_z = g_z exp[−(ε_z + zE_F)/kT],  dw_z/dE_F = −z w_z/kT,

where g_z and ε_z do not depend on E_F. The mean charge is ⟨z⟩ = Σ z w_z/Σ w_z. By the quotient rule,

d⟨z⟩/dE_F = −(1/kT) [Σ z² w_z/Σ w_z − (Σ z w_z)²/(Σ w_z)²]
= −(⟨z²⟩ − ⟨z⟩²)/kT ≤ 0.

The order of the vacancy's levels plays no part in this. Since p falls and n rises with E_F, the net charge

R(E_F) = p − n + Q_D − Q_A

falls strictly. It is positive for very low E_F, where p outgrows the bounded acceptor charge, and negative for very high E_F, where n outgrows the donor charge. It therefore has one zero, the actual Fermi level.

Let E* be the Fermi level at which p = p*. The actual p is at least p* when the zero of R lies at or below E*, which is the same as R(E*) ≤ 0:

Q_A(E*) ≥ p* + C − n_i²/p*.

The last term is about 4×10⁻³⁶ cm⁻³ in the example and is dropped.

The acceptor charge follows from the ratio of neutral to ionized acceptors:

N_A⁰/N_A⁻ = g exp[(E_A − E_F)/kT] = g exp(E_A/kT) p/N_v = p/K,

where exp(−E_F/kT) = p/N_v was used. Since N_A⁰ + N_A⁻ = N_A,

Q_A = N_A⁻ = N_A/(1 + p/K).

Setting p = p* and multiplying the inequality by the positive factor 1 + p*/K gives (ii).

Removing a donor subtracts a non-negative term from R at every E_F. The zero of R moves down or stays, so p rises or stays. Vacancy removal therefore never hurts when all other densities are held fixed.

**The hole density and its limits**

If C stays constant and n is negligible, neutrality becomes p + C = N_A K/(K + p). Multiplying by K + p and collecting terms gives

p² + (C + K)p − K(N_A − C) = 0,

p = ½{−(C + K) + √[(C + K)² + 4K(N_A − C)]},  N_A > C.

The plus sign is needed for a positive density. For the usable film g is taken as 4, for two spin states in each of two close valence bands, and K = 1.356×10¹⁶ cm⁻³, so in units of 10¹⁷ cm⁻³

p = ½[−1.1356 + √(1.2896 + 2.1696)] = 0.362,

or 3.6×10¹⁶ cm⁻³.

If K is much larger than N_A, dividing the quadratic by K leaves p ≈ N_A − C: each uncompensated acceptor gives one hole. If both K and p are much smaller than C, the quadratic leaves

p ≈ K(N_A − C)/C.

The 1.3 eV acceptor has K = 6.5×10⁻⁴ cm⁻³, which gives p ≈ 6.5×10⁻⁴ × 4 = 2.6×10⁻³ cm⁻³.

**What each requirement costs**

With the vacancies gone, C = 10¹⁷ cm⁻³ at p*, and the shallow acceptor must reach

N_A = 1.1×10¹⁷ × (1 + 1/1.356) = 1.9×10¹⁷ cm⁻³.

With the vacancies kept, each of them doubly positive at p*, C = 1.1×10¹⁸ cm⁻³ and the requirement is 1.9×10¹⁸ cm⁻³. Removing them lowers the demand tenfold, but does not abolish it.

For fixed N_A, solving the criterion for C gives

C ≤ N_A/(1 + p*/K) − p* = 2.8×10¹⁷ cm⁻³

at N_A = 5×10¹⁷ cm⁻³. The last of the five films exceeds this limit. Solving for the level instead, with N_A > C + p*, gives

p*/K ≤ N_A/(C + p*) − 1,

E_A ≤ kT ln{(N_v/(g p*)) [N_A/(C + p*) − 1]} = 0.19 eV.

For the 1.3 eV level the criterion asks for 1.7×10³⁶ cm⁻³ acceptors, whereas the oxide has roughly 4×10²² cm⁻³ oxygen sites.

Solubility limits N_A. Placing N impurities on M sites, at a cost E_f each, changes the free energy by

G = N E_f − kT_g ln{M!/[N!(M − N)!]},

where T_g is the growth temperature. With Stirling's formula, dG/dN = E_f − kT_g ln[(M − N)/N] = 0, so for N ≪ M

N ≈ M exp(−E_f/kT_g).

At 900 K, kT_g = 0.0776 eV. Reaching 1.9×10¹⁷ cm⁻³ on 4×10²² sites requires E_f ≤ 0.95 eV under the actual growth conditions. At 900 K almost all of these acceptors are ionized, with E_F near 0.54 eV, so E_f here is the cost of the ionized state at that Fermi level; the corresponding bound on the neutral state is about 1.3 eV. Growth away from equilibrium can trap more acceptors, but they must remain active.

The vacancies may also return. If they equilibrate during growth at fixed oxygen chemical potential, the weight of their doubly positive state varies as exp(−2E_F/kT_g). Lowering E_F from 1.5 to 1.0 eV at 900 K, with the levels held fixed, multiplies their density by exp(1.0/0.07756) ≈ 4×10⁵. This window only illustrates the slope. At 900 K, with fixed gap and levels, the n-type film has E_F = 3.00 eV and the usable film 0.43 eV, and the rise between them is about 6×10¹⁹. If the vacancy density set at 900 K is frozen in on cooling, the film with 5×10¹⁷ cm⁻³ shallow acceptors stays usable only when the neutral vacancy costs more than about 4.45 eV, which corresponds to far less than one vacancy per cm³ in n-type material. Suppression achieved in n-type material need not survive acceptor doping.

**Beside real ZnO**

The band parameters, and donor densities near 10¹⁷ cm⁻³, are rough but reasonable for ZnO. The 0.15 eV acceptor is an idealization: it is the hydrogenic value, 13.6 eV × 0.8/8.5² = 0.151 eV. Hybrid-functional calculations put nitrogen on an oxygen site more than 1 eV above the valence edge, closer to the deep case. For the usable film, halving or doubling N_v/g moves p to 2.1×10¹⁶ or 5.8×10¹⁶ cm⁻³. The doubling is the more realistic direction if g = 4, since N_v here counts only one valence band, and a second of similar mass about 10 meV below it would raise N_v by a factor of 1.7, giving p = 5.2×10¹⁶ cm⁻³. With fixed gap and levels, p is 1.1×10¹⁶ cm⁻³ at 250 K and 1.2×10¹⁷ cm⁻³ at 400 K. Real thin films also break the assumption of uniformity, because ZnO surfaces can be rich in electrons. For a large chosen band bending of V = 3.0 V, uniform charge q(N_A − C) and permittivity ε give V = q(N_A − C)W²/(2ε), hence a depletion width

W = √{2εV/[q(N_A − C)]} = 84 nm.

Numerical integration of Poisson's equation, including mobile holes and incomplete acceptor ionization, gives a loss equivalent to 90 nm of hole-free film. A 200 nm film with one such surface would lose about 45 percent of its holes per area. At 3.0 V the surface is only depleted, with about 3×10¹⁴ cm⁻³ electrons. At 3.24 V, where the Fermi level reaches the conduction edge, the hole loss changes little, but a classical estimate gives about 10¹¹ electrons per cm², which would conduct better than the remaining holes if their mobility were ten times larger.

The criterion does not cover holes induced by a gate or by light, or conduction by hopping between acceptors. Those routes can carry positive charge without meeting the bulk condition derived here.
